# Why a Purge Within a Precursor Dose Can Raise Coverage: a numerical check

```python
"""
Result under test: interrupting a precursor dose by a purge raises the
irreversible coverage at equal exposure when byproducts block sites reversibly.
  theta : fraction of sites reacted irreversibly with precursor
  b     : fraction blocked by adsorbed byproduct;  v = 1 - theta - b : free
  k     : reaction rate of a free site during dosing (1/s)
  kd    : desorption rate of the byproduct (1/s)
  gamma : mean number of further sites blocked per reaction
Exact gain of one purge of length tp between on-times t1 and t2:
  (1 - exp(-kd tp)) gamma k^2 E(t1) E(t2),
  E(t) = (exp(-lm t) - exp(-lp t)) / (lp - lm),
  lm, lp = roots of x^2 - (k(1+gamma)+kd) x + k kd = 0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq

kB, eV, amu = const.k, const.e, const.atomic_mass
TORR = const.torr

# Rough inputs: hafnium amide on a hydroxylated oxide, amine byproduct
temperature = 523.15
pressure = 0.01 * TORR
mass_precursor = 354.8 * amu
mass_amine = 45.08 * amu
reaction_probability = 1.0e-3
site_density = 2.5e18            # per m^2
gamma = 0.8
attempt_rate = 1.0e13
desorption_energy = 1.35         # eV
dose_time = 1.0
purge_time = 3.0
oxide_density = 9.7e3            # kg/m^3, HfO2
oxide_mass = 210.5 * amu


def impingement(p, mass, temp):
    return p / np.sqrt(2 * np.pi * mass * kB * temp)


def rates(temp=temperature, energy=desorption_energy):
    react = reaction_probability * impingement(
        pressure, mass_precursor, temp) / site_density
    return react, attempt_rate * np.exp(-energy * eV / (kB * temp))


def generator(k, kd, g, loss=0.0):
    """Site balance for the vector (v, b, theta)."""
    return np.array([[-(1 + g) * k, kd, loss],
                     [g * k, -kd, 0.0],
                     [k, 0.0, -loss]])


def run(pulses, purge, k, kd, g, loss=0.0):
    """Propagate the site balance; purges lie between the pulses."""
    y = np.array([1.0, 0.0, 0.0])
    for i, t in enumerate(pulses):
        if i:
            y = expm(generator(0.0, kd, g, loss) * purge) @ y
        y = expm(generator(k, kd, g, loss) * t) @ y
    return y


def roots(k, kd, g):
    s = k * (1 + g) + kd
    d = np.sqrt(s * s - 4 * k * kd)
    return (s - d) / 2, (s + d) / 2


def response(t, k, kd, g):
    lm, lp = roots(k, kd, g)
    return (np.exp(-lm * t) - np.exp(-lp * t)) / (lp - lm)


def unreacted(t, k, kd, g):
    lm, lp = roots(k, kd, g)
    return ((lp - k) * np.exp(-lm * t)
            + (k - lm) * np.exp(-lp * t)) / (lp - lm)


def gain_formula(t1, t2, tp, k, kd, g):
    return (-np.expm1(-kd * tp) * g * k**2
            * response(t1, k, kd, g) * response(t2, k, kd, g))


def integrate_capture(pulses, purge, k, kd, g, power):
    """Direct integration with byproduct capture proportional to v**power."""
    y = np.array([0.0, 0.0])     # theta, b
    for i, t in enumerate(pulses):
        if i:
            y[1] *= np.exp(-kd * purge)

        def rhs(_, s):
            v = 1 - s[0] - s[1]
            return [k * v, g * k * v**power - kd * s[1]]
        y = solve_ivp(rhs, (0, t), y, rtol=1e-9, atol=1e-12).y[:, -1]
    return y[0]


k, kd = rates()
half = dose_time / 2

# Impingement rate against the integral over the Maxwell velocity distribution
speed = np.sqrt(kB * temperature / mass_precursor)
mean_normal = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                   0, 12)[0] * speed
flux = impingement(pressure, mass_precursor, temperature)
assert abs(pressure / (kB * temperature) * mean_normal / flux - 1) < 1e-8

# Closed solution and gain against numerical propagation, random parameters
rng = np.random.default_rng(7)
smallest_gain = np.inf
for _ in range(30):
    kk, dd = rng.uniform(0.5, 4), rng.uniform(0.3, 3)
    gg, tp = rng.uniform(0.2, 1), rng.uniform(0.2, 3)
    t1, t2 = rng.uniform(0.1, 1.5, 2)
    y = run([t1], 0, kk, dd, gg)
    assert abs(1 - y[2] - unreacted(t1, kk, dd, gg)) < 1e-10
    assert abs(y[1] - gg * kk * response(t1, kk, dd, gg)) < 1e-10
    numerical = (run([t1, t2], tp, kk, dd, gg)[2]
                 - run([t1 + t2], 0, kk, dd, gg)[2])
    assert abs(numerical - gain_formula(t1, t2, tp, kk, dd, gg)) < 1e-10
    for power in (1, 2):
        difference = (integrate_capture([t1, t2], tp, kk, dd, gg, power)
                      - integrate_capture([t1 + t2], 0, kk, dd, gg, power))
        assert difference > 1e-7
        smallest_gain = min(smallest_gain, difference)
        if power == 1:
            assert abs(difference - numerical) < 1e-6

# Short-dose law, and loss of the effect without blocking or desorption
tiny = 1e-3
short = (run([tiny, tiny], purge_time, k, kd, gamma)[2]
         - run([2 * tiny], 0, k, kd, gamma)[2])
short_law = (1 - np.exp(-kd * purge_time)) * gamma * k**2 * tiny**2
assert abs(short / short_law - 1) < 0.03
for dd, gg in ((kd, 0.0), (0.0, gamma)):
    assert abs(run([half, half], purge_time, k, dd, gg)[2]
               - run([dose_time], 0, k, dd, gg)[2]) < 1e-10

# Best position of a single purge
positions = np.linspace(0.02, 0.98, 49) * dose_time
scan = [run([t, dose_time - t], purge_time, k, kd, gamma)[2]
        for t in positions]
best_position = positions[int(np.argmax(scan))]
assert abs(best_position - half) < 1e-9

# Complete purges: power law, growth with pulse number, and the ceiling
ceiling = 1 - np.exp(-k * dose_time)
previous = 0.0
for n in (1, 2, 4, 8, 16):
    theta_n = run([dose_time / n] * n, 40 / kd, k, kd, gamma)[2]
    assert abs(1 - theta_n
               - unreacted(dose_time / n, k, kd, gamma)**n) < 1e-9
    assert previous < theta_n < ceiling
    previous = theta_n

# Worked example
single = run([dose_time], 0, k, kd, gamma)
first = run([half], 0, k, kd, gamma)
purged = expm(generator(0.0, kd, gamma) * purge_time) @ first
split = run([half, half], purge_time, k, kd, gamma)
gain = split[2] - single[2]
match_time = brentq(lambda t: run([t], 0, k, kd, gamma)[2] - split[2],
                    dose_time, 20 * dose_time)
full_growth = site_density * oxide_mass / oxide_density * 1e9
many = {n: run([dose_time / n] * n, purge_time, k, kd, gamma)[2]
        for n in (4, 8)}
assert single[2] < split[2] < many[4] < many[8] < ceiling

# Fixed total purge time: rapid splitting tends to a diluted continuous dose
wall_time = dose_time + purge_time
diluted = run([wall_time], 0, k * dose_time / wall_time, kd, gamma)[2]
fixed = {n: run([dose_time / n] * n, purge_time / (n - 1), k, kd, gamma)[2]
         for n in (4, 40, 400)}
assert abs(fixed[400] - diluted) < 2e-3
assert abs(fixed[400] - diluted) < abs(fixed[40] - diluted)
assert diluted > split[2]


# Stochastic lattice: explicit events on individual sites
def lattice(pulses, purge, local, seed):
    gen = np.random.default_rng(seed)
    size, dt = 200, 0.002
    state = np.zeros(size * size, dtype=np.int8)   # 0 free 1 reacted 2 blocked
    p_react, p_leave = -np.expm1(-k * dt), -np.expm1(-kd * dt)
    for i, duration in enumerate(pulses):
        if i:
            held = np.flatnonzero(state == 2)
            leaves = gen.random(held.size) < -np.expm1(-kd * purge)
            state[held[leaves]] = 0
        for _ in range(int(round(duration / dt))):
            free = np.flatnonzero(state == 0)
            held = np.flatnonzero(state == 2)
            leaving = held[gen.random(held.size) < p_leave]
            for site in free[gen.random(free.size) < p_react]:
                if state[site] != 0:
                    continue
                state[site] = 1
                if gen.random() >= gamma:
                    continue
                if local:
                    row, col = divmod(int(site), size)
                    near = [((row + 1) % size) * size + col,
                            ((row - 1) % size) * size + col,
                            row * size + (col + 1) % size,
                            row * size + (col - 1) % size]
                    near = [s for s in near if state[s] == 0]
                    if near:
                        state[near[int(gen.integers(len(near)))]] = 2
                else:
                    for _ in range(200):
                        target = free[gen.integers(free.size)]
                        if state[target] == 0:
                            state[target] = 2
                            break
            state[leaving] = 0
    return np.mean(state == 1)


mixed_single = lattice([dose_time], 0, False, 1)
mixed_split = lattice([half, half], purge_time, False, 2)
local_single = lattice([dose_time], 0, True, 3)
local_split = lattice([half, half], purge_time, True, 4)
assert abs(mixed_single - single[2]) < 0.012
assert abs(mixed_split - split[2]) < 0.012
assert local_split - local_single > 0.02

# Other neglected effects
square_single = integrate_capture([dose_time], 0, k, kd, gamma, 2)
square_split = integrate_capture([half, half], purge_time, k, kd, gamma, 2)
loss_barrier = 1.80
loss = attempt_rate * np.exp(-loss_barrier * eV / (kB * temperature))
loss_gain = (run([half, half], purge_time, k, kd, gamma, loss)[2]
             - run([dose_time], 0, k, kd, gamma, loss)[2])

chamber_volume, gas_time = 1.0e-3, 0.1
wafer_area = np.pi * 0.05**2
released = 2.0                   # amines set free per reaction


def reactor(pulses, purge, sticking):
    """Well-mixed chamber; returns theta and exposure in units of full dose."""
    feed_density = pressure / (kB * temperature)
    layer = wafer_area * site_density / chamber_volume
    hit = np.sqrt(kB * temperature / (2 * np.pi * mass_amine)) / site_density
    segments = []
    for i, t in enumerate(pulses):
        if i:
            segments.append((purge, 0.0))
        segments.append((t, 1.0))
    segments.append((1.0, 0.0))
    y = np.zeros(5)   # theta, b, precursor, amine (both / feed), exposure
    for duration, valve in segments:
        def rhs(_, s):
            v = 1 - s[0] - s[1]
            reacting = k * s[2] * v
            returning = sticking * hit * s[3] * feed_density * v
            ratio = layer / feed_density
            return [reacting,
                    gamma * reacting + returning - kd * s[1],
                    (valve - s[2]) / gas_time - ratio * reacting,
                    -s[3] / gas_time + ratio * (
                        (released - gamma) * reacting + kd * s[1] - returning),
                    s[2]]
        y = solve_ivp(rhs, (0, duration), y, method="LSODA",
                      rtol=1e-8, atol=1e-11).y[:, -1]
    return y[0], y[4] / dose_time


chamber = {}
for sticking in (1e-3, 1e-2):
    chamber[sticking] = (reactor([dose_time], 0, sticking),
                         reactor([half, half], purge_time, sticking))
    assert chamber[sticking][1][0] > chamber[sticking][0][0]

# Scans
energies = (1.05, 1.20, 1.35, 1.50, 1.65)
energy_gain = [gain_formula(half, half, purge_time, *rates(energy=e), gamma)
               for e in energies]
assert 0 < int(np.argmax(energy_gain)) < len(energies) - 1
doses = (0.1, 0.3, 1.0, 3.0, 10.0)
dose_gain = [gain_formula(t / 2, t / 2, purge_time, k, kd, gamma)
             for t in doses]
assert 0 < int(np.argmax(dose_gain)) < len(doses) - 1

lm, lp = roots(k, kd, gamma)
print(f"T = {temperature:.2f} K, pressure = {pressure/TORR:.3f} Torr")
print(f"precursor mass = {mass_precursor/amu:.1f} u")
print(f"reaction probability = {reaction_probability:.1e}")
print(f"site density = {site_density*1e-4:.2e} /cm2, gamma = {gamma:.2f}")
print(f"attempt rate = {attempt_rate:.1e} /s, E_d = {desorption_energy:.2f} eV")
print(f"dose = {dose_time:.1f} s, purge = {purge_time:.1f} s")
print(f"exposure = {pressure*dose_time/TORR:.3f} Torr s")
print(f"precursor flux = {flux*1e-4:.3e} /(cm2 s)")
print(f"k = {k:.4f} /s, k_d = {kd:.4f} /s, 1/k_d = {1/kd:.3f} s")
print(f"lambda- = {lm:.4f} /s, lambda+ = {lp:.4f} /s")
print(f"E(half dose) = {response(half, k, kd, gamma):.5f} s")
print(f"q = byproduct kept through purge = {np.exp(-kd*purge_time):.4f}")
for label, y in (("after first half dose", first), ("after purge", purged),
                 ("end, two pulses", split), ("end, one pulse", single)):
    print(f"{label}: theta {y[2]:.4f}, b {y[1]:.4f}, v {y[0]:.4f}")
print(f"gain in theta, propagated = {gain:.5f}")
print("gain in theta, formula = "
      f"{gain_formula(half, half, purge_time, k, kd, gamma):.5f}")
print(f"relative gain = {100*gain/single[2]:.1f} %")
print(f"growth at theta=1: {full_growth:.4f} nm/cycle")
print(f"growth, one pulse: {full_growth*single[2]:.4f} nm/cycle")
print(f"growth, two pulses: {full_growth*split[2]:.4f} nm/cycle")
print(f"one-pulse dose matching the split = {match_time:.3f} s")
print(f"best purge position = {best_position:.2f} s of dosing")
print(f"theta, 4 pulses, 3 s purges = {many[4]:.4f}")
print(f"theta, 8 pulses, 3 s purges = {many[8]:.4f}")
print(f"ceiling without blocking = {ceiling:.4f}")
print(f"theta, 4 pulses, 3 s purge in total = {fixed[4]:.4f}")
print(f"theta, 400 pulses, 3 s purge in total = {fixed[400]:.4f}")
print(f"theta, diluted dose over {wall_time:.1f} s = {diluted:.4f}")
print(f"diluted pressure = {pressure/TORR*dose_time/wall_time:.4f} Torr")
for t, value in zip(doses, dose_gain):
    print(f"gain for total dose {t:.1f} s = {value:.5f}")
for e, value in zip(energies, energy_gain):
    print(f"E_d {e:.2f} eV: k_d {rates(energy=e)[1]:.3e} /s, gain {value:.2e}")
for shift in (-20, 20):
    value = gain_formula(half, half, purge_time,
                         *rates(temp=temperature + shift), gamma)
    print(f"gain at {temperature+shift:.2f} K = {value:.4f}")
print(f"smallest gain in random trials = {smallest_gain:.1e}")
print(f"lattice, mixed: one {mixed_single:.3f}, two {mixed_split:.3f}")
print(f"lattice, neighbours: one {local_single:.3f}, two {local_split:.3f}")
print(f"capture ~ v^2: one {square_single:.4f}, two {square_split:.4f}")
print(f"loss barrier {loss_barrier:.2f} eV: rate {loss:.2e} /s, "
      f"gain {loss_gain:.5f}")
print(f"chamber {chamber_volume*1e3:.1f} L, gas time {gas_time:.1f} s, "
      f"wafer {wafer_area*1e4:.1f} cm2")
for sticking, (one, two) in chamber.items():
    print(f"amine sticking {sticking:.0e}: one {one[0]:.4f}, two {two[0]:.4f}")
    print(f"  surface exposure / nominal: one {one[1]:.4f}, two {two[1]:.4f}")
print("done: every assertion held")
```

It prints:

```
T = 523.15 K, pressure = 0.010 Torr
precursor mass = 354.8 u
reaction probability = 1.0e-03
site density = 2.50e+14 /cm2, gamma = 0.80
attempt rate = 1.0e+13 /s, E_d = 1.35 eV
dose = 1.0 s, purge = 3.0 s
exposure = 0.010 Torr s
precursor flux = 8.153e+17 /(cm2 s)
k = 3.2614 /s, k_d = 0.9880 /s, 1/k_d = 1.012 s
lambda- = 0.5073 /s, lambda+ = 6.3511 /s
E(half dose) = 0.12563 s
q = byproduct kept through purge = 0.0516
after first half dose: theta 0.5701, b 0.3278, v 0.1022
after purge: theta 0.5701, b 0.0169, v 0.4130
end, two pulses: theta 0.8082, b 0.1475, v 0.0443
end, one pulse: theta 0.6808, b 0.2680, v 0.0511
gain in theta, propagated = 0.12738
gain in theta, formula = 0.12738
relative gain = 18.7 %
growth at theta=1: 0.0901 nm/cycle
growth, one pulse: 0.0613 nm/cycle
growth, two pulses: 0.0728 nm/cycle
one-pulse dose matching the split = 1.999 s
best purge position = 0.50 s of dosing
theta, 4 pulses, 3 s purges = 0.8944
theta, 8 pulses, 3 s purges = 0.9331
ceiling without blocking = 0.9617
theta, 4 pulses, 3 s purge in total = 0.8472
theta, 400 pulses, 3 s purge in total = 0.8433
theta, diluted dose over 4.0 s = 0.8431
diluted pressure = 0.0025 Torr
gain for total dose 0.1 s = 0.01442
gain for total dose 0.3 s = 0.06917
gain for total dose 1.0 s = 0.12738
gain for total dose 3.0 s = 0.05157
gain for total dose 10.0 s = 0.00148
E_d 1.05 eV: k_d 7.670e+02 /s, gain 5.62e-07
E_d 1.20 eV: k_d 2.753e+01 /s, gain 5.90e-04
E_d 1.35 eV: k_d 9.880e-01 /s, gain 1.27e-01
E_d 1.50 eV: k_d 3.546e-02 /s, gain 2.19e-02
E_d 1.65 eV: k_d 1.273e-03 /s, gain 8.43e-04
gain at 503.15 K = 0.1132
gain at 543.15 K = 0.0545
smallest gain in random trials = 1.2e-03
lattice, mixed: one 0.682, two 0.807
lattice, neighbours: one 0.727, two 0.849
capture ~ v^2: one 0.8137, two 0.9059
loss barrier 1.80 eV: rate 4.57e-05 /s, gain 0.12734
chamber 1.0 L, gas time 0.1 s, wafer 78.5 cm2
amine sticking 1e-03: one 0.6771, two 0.8069
  surface exposure / nominal: one 0.9928, two 0.9914
amine sticking 1e-02: one 0.6196, two 0.7578
  surface exposure / nominal: one 0.9934, two 0.9919
done: every assertion held
```
